**Deep boron acceptors in diamond: few free holes, nearly full blocking charge**

The program tests why a drift layer with acceptor density N_A and donor density N_D has a low neutral hole density p₀ but a steady depletion charge set by N_net = N_A − N_D. It asserts that the occupation law and p₀ agree with a valence-band quadrature and a count of acceptor states, and that the on-resistance agrees with a random simulation of trapping and release. Rate equations confirm the cause: acceptors stay mostly neutral when holes are retained and become ionized when holes are swept away. Direct integration of Poisson's equation confirms the voltage offset δV for compensated, uncompensated and shallow acceptors, and the surface field, depletion width and apparent doping for the main example. For a 10 µm layer at 300 K, with a rough band mass and mobility, the output gives an on-resistance of 146 mΩ cm², about 317 times the value with all net holes free. At 1000 V of band bending, δV is 0.065 V and the surface charge falls short by a fraction of 3.3×10⁻⁵. The program also estimates the zero-field ionization time, contact leakage, field-assisted emission and the resistance at 500 K, using rough or round inputs that it labels as such.

## Check in Python

```python
"""Deep boron acceptors in a diamond drift layer: conduction and space charge.

Result under test: the neutral layer has few free holes p0, where
    p0*(p0 + ND) = p1*(NA - ND - p0),  p1 = (Nv/g)*exp(-EA/kT),
so its resistance is high; yet in steady reverse bias the surface field obeys
    Es^2 = (2*q*(NA - ND)/eps)*(V - dV),
    dV = (kT/q)*(NA*ln(1/f0) + p0)/(NA - ND),  f0 = (ND + p0)/NA.
NA, ND: acceptor and donor densities; EA: acceptor level above the valence band;
g: degeneracy of the neutral acceptor; Nv: valence-band effective density;
V: total band bending; f0: ionized acceptor fraction in the neutral layer.
Lengths are in cm, densities in cm^-3 and energies in eV unless noted.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.optimize import brentq

q = const.e
kB_eV = const.k / const.e
eps = 5.7 * const.epsilon_0 / 100.0       # F/cm
NA, ND = 1e16, 1e15
Nnet = NA - ND
EA, g = 0.37, 4
T = 300.0
kT = kB_eV * T
mass_ratio = 0.9                          # rough density-of-states mass
mass = mass_ratio * const.m_e
mobility = 1500.0                         # rough, cm2/Vs
thickness = 10e-4
V = 1000.0
barrier = 1.6                             # round contact barrier, eV
tunnel_mass_ratio = 0.3                   # light mass: pessimistic leakage
v_sat = 1e7                               # rough, cm/s
cross_section = 1e-14                     # round, cm2
critical_field = 6e6                      # rough, V/cm


def band_density(temp):
    return 2 * (2 * math.pi * mass * const.k * temp / const.h**2)**1.5 * 1e-6


def reference_density(temp, level=EA, degeneracy=g):
    return band_density(temp) / degeneracy * math.exp(-level / (kB_eV * temp))


def neutral_holes(acceptors, donors, p_ref):
    b = donors + p_ref
    net = acceptors - donors
    return 2 * p_ref * net / (b + math.sqrt(b * b + 4 * p_ref * net))


# Independent statistics: density-of-states quadrature and listed acceptor states.
def holes_from_band(fermi):
    """Hole density for Fermi level 'fermi' eV above the valence-band edge."""
    integral = quad(lambda y: 2 * y * y / (1 + math.exp(y * y + fermi / kT)),
                    0, 8, epsabs=0, epsrel=1e-10)[0]
    prefactor = (2 * mass * const.k * T / const.hbar**2)**1.5 / (2 * math.pi**2)
    return prefactor * integral * 1e-6


def neutral_weight(fermi, level):
    """Weight of all neutral states relative to the single ionized state."""
    bound_hole_energies = [-level] * 4
    return sum(math.exp(-(energy + fermi) / kT) for energy in bound_hole_energies)


def fermi_level(donors, level):
    def charge(fermi):
        ionized = NA / (1 + neutral_weight(fermi, level))
        return (holes_from_band(fermi) + donors - ionized) / NA
    return brentq(charge, 0.1, 1.0, xtol=1e-15, rtol=1e-14)


p1 = reference_density(T)
p0 = neutral_holes(NA, ND, p1)
f0 = (ND + p0) / NA
for fermi in (0.25, 0.35, 0.50):
    counted = 1 / (1 + neutral_weight(fermi, EA))
    formula = 1 / (1 + holes_from_band(fermi) / p1)
    assert abs(counted / formula - 1) < 1e-4
for donors in (0.0, ND):
    counted = holes_from_band(fermi_level(donors, EA))
    # Fermi statistics differ from Boltzmann by at most about p/Nv, below 1e-5.
    assert abs(counted / neutral_holes(NA, donors, p1) - 1) < 1e-4

# A hole alternates between free flight and trapping; only free time gives drift.
thermal_velocity = math.sqrt(3 * const.k * T / mass) * 100
capture = cross_section * thermal_velocity
emission = capture * p1
rng = np.random.default_rng(7)
free_time = rng.exponential(1 / (capture * f0 * NA), 400000).sum()
trapped_time = rng.exponential(1 / emission, 400000).sum()
mean_speed_per_volt = mobility / thickness * free_time / (free_time + trapped_time)
R_simulated = 1 / (q * Nnet * mean_speed_per_volt)
R_on = thickness / (q * mobility * p0)
R_full = thickness / (q * mobility * Nnet)
assert abs(R_simulated / R_on - 1) < 0.01    # sampling error is about 0.2 percent


# Direct integration of Poisson's equation from the neutral side to the contact.
def deplete(donors, level, bending):
    """Length unit: sqrt(eps*kT/(q*net doping)); unknowns: bending/kT and slope."""
    net = NA - donors
    fermi = fermi_level(donors, level)
    holes = holes_from_band(fermi)
    weight = neutral_weight(fermi, level)

    def charge_fraction(u):
        fall = math.exp(-u)
        return (NA / (1 + weight * fall) - donors - holes * fall) / net

    ionized = 1 / (1 + weight)
    slope = math.sqrt((NA * ionized * (1 - ionized) + holes) / net)
    end = bending / kT

    def reached(x, y):
        return y[0] - end
    reached.terminal = True
    run = solve_ivp(lambda x, y: [y[1], charge_fraction(y[0])], (0, 1e5),
                    [1e-3, 1e-3 * slope], method="DOP853", events=reached,
                    rtol=1e-11, atol=1e-12, dense_output=True)
    assert run.status == 1
    return run, charge_fraction


def voltage_shortfall(donors, level):
    holes = neutral_holes(NA, donors, reference_density(T, level))
    ionized = (donors + holes) / NA
    return kT * (NA * math.log(1 / ionized) + holes) / (NA - donors)


for donors, level in ((ND, EA), (0.0, EA), (ND, 0.05)):
    trial, _ = deplete(donors, level, 20.0)
    measured = trial.y[0, -1] - trial.y[1, -1]**2 / 2
    assert abs(measured - voltage_shortfall(donors, level) / kT) < 2e-3

dV = voltage_shortfall(ND, EA)
length_unit = math.sqrt(eps * kT / (q * Nnet))
full_run, charge_fraction = deplete(ND, EA, V)
half_run, _ = deplete(ND, EA, V / 2)
field_numeric = full_run.y[1, -1] * kT / length_unit
field_half = half_run.y[1, -1] * kT / length_unit
field = math.sqrt(2 * q * Nnet * (V - dV) / eps)
assert abs(field_numeric / field - 1) < 1e-6
N_apparent = eps * (field_numeric**2 - field_half**2) / (2 * q * (V / 2))
assert abs(N_apparent / Nnet - 1) < 1e-5
width = eps * field / (q * Nnet)
assert width < thickness


def bending_at(fraction):
    return brentq(lambda u: charge_fraction(u) - fraction, 1e-3, 60)


def position_at(u):
    return brentq(lambda x: full_run.sol(x)[0] - u, 0, full_run.t[-1])


u10, u50, u99 = [bending_at(s) for s in (0.10, 0.50, 0.99)]
transition = (position_at(u99) - position_at(u10)) * length_unit
width_numeric = (full_run.t[-1] - position_at(u50)) * length_unit
assert abs(width_numeric / width - 1) < 0.02  # a diffuse edge limits agreement
false_width = math.sqrt(2 * eps * V / (q * p0))


# Same emission and capture constants, with holes retained or swept away.
def ionize(removal_rate):
    def rates(time, y):
        ionized, holes = y
        release = (1 - ionized) - NA / p1 * holes * ionized
        return [release, release - removal_rate / emission * holes]

    def nearly_full(time, y):
        return y[0] - 0.99
    return solve_ivp(rates, (0, 60), [ND / NA, 0.0], method="Radau",
                     events=nearly_full, rtol=1e-8, atol=1e-12)


closed = ionize(0.0)
swept = ionize(v_sat / width)
assert abs(closed.y[1, -1] * NA / p0 - 1) < 1e-4
assert abs(swept.y[0, -1] - 1) < 1e-5
assert len(closed.t_events[0]) == 0 and len(swept.t_events[0]) > 0
time_99 = swept.t_events[0][0] / emission


# Contact leakage: tunnelling and thermal emission over an image-lowered barrier.
def tunnel_action(heights, field_SI, image):
    m = tunnel_mass_ratio * const.m_e
    theta = (np.arange(400) + 0.5) * math.pi / 800
    sc = np.sin(theta) * np.cos(theta)
    root = np.sqrt(heights**2 - 4 * field_SI * image)
    x1 = (heights - root) / (2 * field_SI)
    span = root / field_SI
    x = x1[:, None] + span[:, None] * np.sin(theta)**2
    integrand = 2 * math.sqrt(field_SI) * span[:, None]**2 * sc**2 / np.sqrt(x)
    integral = integrand.sum(axis=1) * math.pi / 800
    return 2 * math.sqrt(2 * m * q) / const.hbar * integral


field_SI = field * 100
image = q / (16 * math.pi * eps * 100)
m_tunnel = tunnel_mass_ratio * const.m_e
triangle = 4 * math.sqrt(2 * m_tunnel * q) * barrier**1.5 / (3 * const.hbar * field_SI)
assert abs(tunnel_action(np.array([barrier]), field_SI, 0.0)[0] / triangle - 1) < 1e-4
energies = np.linspace(-1.0, 2.4, 3000)
heights = barrier - energies
below = heights > 2 * math.sqrt(field_SI * image)
transmission = np.ones_like(energies)
transmission[below] = np.exp(-tunnel_action(heights[below], field_SI, image))
supply = np.logaddexp(0, -energies / kT)
richardson = 4 * math.pi * q * m_tunnel * const.k**2 / const.h**3
J_leak = richardson * T**2 * trapezoid(transmission * supply, energies / kT) / 1e4
p_leak = J_leak / (q * v_sat)
J_refill = 0.01 * q * v_sat * p1
assert p_leak / p1 < 1e-3


# Field lowering of the Coulomb barrier around an ionized acceptor.
def coulomb_lowering(local_field):
    return math.sqrt(q * local_field / (math.pi * eps))


distance = np.geomspace(1e-9, 1e-3, 200001)
potential_top = np.max(-q / (4 * math.pi * eps * distance) - 1e4 * distance)
assert abs(-potential_top / coulomb_lowering(1e4) - 1) < 1e-5
J_on = 10.0
field_on = J_on * R_on / thickness
lowering_on = coulomb_lowering(field_on)
p_assisted = neutral_holes(NA, ND, p1 * math.exp(lowering_on / kT))
field_barrierless = math.pi * eps * EA**2 / q

# Other neglected effects and a hotter operating point.
p_no_donors = neutral_holes(NA, 0.0, p1)
p_split_off = neutral_holes(NA, ND, reference_density(T, EA, 6))
built_in = barrier - kT * math.log(band_density(T) / p0)
zero_bias_width = math.sqrt(2 * eps * built_in / (q * Nnet))
T_hot = 500.0
p_hot = neutral_holes(NA, ND, reference_density(T_hot))
mobility_hot = mobility * (T / T_hot)**2      # rough power law
R_hot = thickness / (q * mobility_hot * p_hot)
assert p_hot > p0 and R_hot < R_on


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Input acceptor density", NA, "cm^-3")
show("Input donor density", ND, "cm^-3")
show("Input acceptor level", EA, "eV")
show("Input neutral-state degeneracy", g)
show("Input temperature", T, "K")
show("Input relative permittivity", eps * 100 / const.epsilon_0)
show("Rough density-of-states mass", mass_ratio, "electron masses")
show("Rough hole mobility", mobility, "cm2/Vs")
show("Input layer thickness", thickness * 1e4, "um")
show("Input total band bending", V, "V")
show("Round contact barrier", barrier, "eV")
show("Light tunnelling mass", tunnel_mass_ratio, "electron masses")
show("Rough saturated velocity", v_sat, "cm/s")
show("Round capture cross-section", cross_section, "cm2")
show("Rough critical field", critical_field / 1e6, "MV/cm")
show("Thermal energy", kT, "eV")
show("Valence-band effective density", band_density(T), "cm^-3")
show("Reference density p1", p1, "cm^-3")
show("Net acceptor density", Nnet, "cm^-3")
show("Neutral-layer hole density p0", p0, "cm^-3")
show("Neutral-layer ionized acceptor fraction", f0)
show("Hole density without donors", p_no_donors, "cm^-3")
show("On-resistance, deep acceptors", R_on * 1e3, "mOhm cm2")
show("On-resistance, all net holes free", R_full * 1e3, "mOhm cm2")
show("Resistance ratio", R_on / R_full)
show("On-resistance from trapping simulation", R_simulated * 1e3, "mOhm cm2")
show("Voltage shortfall dV", dV, "V")
show("Fractional surface-charge shortfall", 1 - math.sqrt(1 - dV / V))
show("Surface field", field / 1e6, "MV/cm")
show("Depletion charge magnitude", eps * field * 1e6, "uC/cm2")
show("Apparent doping / net doping", N_apparent / Nnet, "", 7)
show("Depletion width from formula", width * 1e4, "um")
show("Depletion width from Poisson solution", width_numeric * 1e4, "um")
show("False width if only p0 counted", false_width * 1e4, "um")
show("Band bending at 99% net charge", u99 * kT, "V")
show("Width from 10% to 99% net charge", transition * 1e7, "nm")
show("Zero-field emission time", 1e6 / emission, "us")
show("Time to 99% ionization at zero-field emission rate", time_99 * 1e6, "us")
show("Surface field / rough critical field", field / critical_field)
show("Contact leakage estimate", J_leak, "A/cm2", 2)
show("Leakage hole density / p1", p_leak / p1, "", 2)
show("Leakage for 1% refilling at zero-field emission rate", J_refill, "A/cm2", 3)
show("Degeneracy measure p0/Nv", p0 / band_density(T), "", 3)
show("Hole-density factor for degeneracy 6", p_split_off / p0)
show("Zero-bias depletion width", zero_bias_width * 1e4, "um")
show("Example on-state current density", J_on, "A/cm2")
show("Ohmic on-state field at that current", field_on / 1e6, "MV/cm")
show("Coulomb-barrier lowering at ohmic field", lowering_on, "eV")
show("Estimated field-assisted hole gain at ohmic field", p_assisted / p0)
show("Field removing acceptor barrier", field_barrierless / 1e6, "MV/cm")
show("Hot operating temperature", T_hot, "K")
show("Hot hole density", p_hot, "cm^-3")
show("Rough hot hole mobility", mobility_hot, "cm2/Vs")
show("Hot on-resistance", R_hot * 1e3, "mOhm cm2")
print("finished without a failed check")
```

Output:

```
Input acceptor density: 1e+16 cm^-3
Input donor density: 1e+15 cm^-3
Input acceptor level: 0.37 eV
Input neutral-state degeneracy: 4
Input temperature: 300 K
Input relative permittivity: 5.7
Rough density-of-states mass: 0.9 electron masses
Rough hole mobility: 1500 cm2/Vs
Input layer thickness: 10 um
Input total band bending: 1000 V
Round contact barrier: 1.6 eV
Light tunnelling mass: 0.3 electron masses
Rough saturated velocity: 1e+07 cm/s
Round capture cross-section: 1e-14 cm2
Rough critical field: 6 MV/cm
Thermal energy: 0.02585 eV
Valence-band effective density: 2.143e+19 cm^-3
Reference density p1: 3.259e+12 cm^-3
Net acceptor density: 9e+15 cm^-3
Neutral-layer hole density p0: 2.843e+13 cm^-3
Neutral-layer ionized acceptor fraction: 0.1028
Hole density without donors: 1.789e+14 cm^-3
On-resistance, deep acceptors: 146.3 mOhm cm2
On-resistance, all net holes free: 0.4623 mOhm cm2
Resistance ratio: 316.5
On-resistance from trapping simulation: 146.5 mOhm cm2
Voltage shortfall dV: 0.06542 V
Fractional surface-charge shortfall: 3.271e-05
Surface field: 2.39 MV/cm
Depletion charge magnitude: 1.206 uC/cm2
Apparent doping / net doping: 1
Depletion width from formula: 8.366 um
Depletion width from Poisson solution: 8.35 um
False width if only p0 counted: 148.9 um
Band bending at 99% net charge: 0.1775 V
Width from 10% to 99% net charge: 165.2 nm
Zero-field emission time: 2.492 us
Time to 99% ionization at zero-field emission rate: 12.14 us
Surface field / rough critical field: 0.3984
Contact leakage estimate: 1.1e-06 A/cm2
Leakage hole density / p1: 2.2e-07
Leakage for 1% refilling at zero-field emission rate: 0.0522 A/cm2
Degeneracy measure p0/Nv: 1.33e-06
Hole-density factor for degeneracy 6: 0.6734
Zero-bias depletion width: 0.2958 um
Example on-state current density: 10 A/cm2
Ohmic on-state field at that current: 0.001463 MV/cm
Coulomb-barrier lowering at ohmic field: 0.01216 eV
Estimated field-assisted hole gain at ohmic field: 1.573
Field removing acceptor barrier: 1.355 MV/cm
Hot operating temperature: 500 K
Hot hole density: 3.097e+15 cm^-3
Rough hot hole mobility: 540 cm2/Vs
Hot on-resistance: 3.733 mOhm cm2
finished without a failed check
```
